**Smallest equilibrium period of a symmetric diblock melt**

In mean field the smallest equilibrium lamellar period is $L_{\min}=2\pi a/[\sqrt3(1-e^{-x^*/2})\sqrt\chi]\approx4.27\,a/\sqrt\chi$. Here $a$ is the segment length, $\chi$ the contact energy per segment in $kT$, $N$ the number of segments per chain, and $x^*$ the first unstable value of $x=q^2Na^2/6$. The program asserts that pair sums over discrete chains and the linear response of self-consistent field theory (SCFT) both reproduce the instability curve $x^2/D(x)$, with $D=x-3+4e^{-x/2}-e^{-x}$. It asserts that weak SCFT lamellae set in at the same threshold, and that their amplitudes and energies give the same quartic coefficient within 1%. At the computed values of $\chi N$ up to 30 it asserts that the period grows with $N$ at fixed $\chi$ and with $\chi$ at fixed $N$, and that lamellae strained by 3% either way cost energy. A search for the shortest unstable chain gives a period ratio of 2.001 when $\chi$ is quadrupled from 0.04 to 0.16. A Gaussian variational estimate of fluctuations, whose peak integral and stationarity are also asserted, lowers this ratio to about 1.9 if the wavevector at the shifted threshold is kept at $q^*$, the value given by $x=x^*$, rather than relaxed to equilibrium. That figure is only a rough guide: the estimate keeps just the peak of the fluctuation integral, so its $\chi$ is an effective value, and at $\chi=0.16$ it puts the peak A fraction of the ordered phase slightly above one.

## Numerical verification

```python
"""Smallest equilibrium lamellar period of a symmetric diblock melt.

Result under test (mean field, Gaussian chains, incompressible melt):
    L_min = 2 pi a / [sqrt(3) (1 - exp(-x*/2)) sqrt(chi)], about 4.27 a/sqrt(chi)
a: segment length, N: segments per chain, chi: contact energy in kT per segment,
x = q^2 Rg^2 with Rg^2 = N a^2/6, x*: first unstable x, v: segment volume.
The uniform melt is unstable at x when chi N > s(x) = x^2/D(x).
Self-consistent field theory (SCFT) uses lengths in Rg and energies in kT per chain.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def d_function(x):
    return x - 3 + 4*np.exp(-x/2) - np.exp(-x)


def spinodal(x):
    return x**2/d_function(x)


# ---------- analytic threshold ----------
x_star = brentq(lambda x: x*(1 - np.exp(-x/2))**2 - 2*d_function(x), 1, 10)
s_star = spinodal(x_star)
coefficient = 2*np.pi/(np.sqrt(3)*(1 - np.exp(-x_star/2)))
period_star = 2*np.pi/np.sqrt(x_star)          # in Rg


# ---------- discrete chains: pair sums from the definition ----------
def discrete_threshold(x, n_seg):
    """chi*N at which a chain of n_seg discrete segments is unstable."""
    lag = np.arange(n_seg)
    half = n_seg//2
    pairs = 2*np.maximum(half - lag, 0) - np.minimum(lag, n_seg - lag)
    terms = pairs*np.exp(-x*lag/n_seg)
    response = (terms[0] + 2*terms[1:].sum())/(2*n_seg)
    return n_seg/response


def discrete_minimum(n_seg):
    found = minimize_scalar(discrete_threshold, bounds=(1, 10), args=(n_seg,),
                            method='bounded', options={'xatol': 1e-7})
    return found.x, found.fun


for x_test in (0.5, 2.0, 3.8, 12.0):
    assert abs(discrete_threshold(x_test, 4000)/spinodal(x_test) - 1) < 1e-4
x_long, s_long = discrete_minimum(4000)
assert abs(x_long - x_star) < 1e-3 and abs(s_long - s_star) < 1e-3
assert abs(2*np.pi*np.sqrt(s_long/(6*x_long)) - coefficient) < 1e-3


def shortest_unstable_chain(chi):
    """Search even N upward; return N and period/a at its first instability."""
    for n_seg in range(10, 1000, 2):
        x_min, s_min = discrete_minimum(n_seg)
        if chi*n_seg > s_min:
            return n_seg, 2*np.pi*np.sqrt(n_seg/(6*x_min))
    raise RuntimeError('no unstable chain found')


# imposed periods: s(x) > x always, and s(x)/x tends to 1 for long chains
x_grid = np.geomspace(0.05, 1e5, 4000)
assert np.all(spinodal(x_grid) > x_grid)
assert abs(spinodal(1e5)/1e5 - 1) < 1e-4
imposed_limit = 2*np.pi/np.sqrt(6)

# ---------- SCFT on half a period; exchange of A and B reverses the grid ----------
n_grid = 32
theta = np.pi*(np.arange(n_grid) + 0.5)/n_grid
modes = np.arange(1, n_grid)
cosines = np.cos(np.outer(theta, modes))
basis = np.sqrt(2/n_grid)*np.cos(np.outer(theta, np.arange(n_grid)))
basis[:, 0] /= np.sqrt(2)
kinetic = (basis*np.arange(n_grid)**2) @ basis.T
is_odd = modes % 2 == 1


def chain_density(field, period):
    """A density, partition function Q and stress -d ln Q/d ln(period)."""
    wave2 = (2*np.pi/period)**2
    lam, vec = np.linalg.eigh(wave2*kinetic + np.diag(field))
    decay = np.exp(-lam/2)
    start = vec.sum(axis=0)
    junction = vec @ (decay*start)
    from_b = junction[::-1]
    partition = np.mean(junction*from_b)
    gap = lam[:, None] - lam[None, :]
    close = np.abs(gap) < 1e-7
    safe = np.where(close, 1.0, gap)
    overlap = np.where(close, 0.5*decay[:, None],
                       (decay[None, :] - decay[:, None])/safe)
    weights = start[:, None]*overlap*(vec.T @ from_b)[None, :]
    two_point = (vec @ weights @ vec.T)/partition
    stress = -4*wave2*np.sum(kinetic*two_point)/n_grid
    return np.diag(two_point).copy(), partition, stress


def lamella_equations(state, fixed):
    """state = [chi*N, ln(period), field harmonics]; fixed = {index: value}.

    One of chi*N (0) and the first harmonic (2) is fixed. The period (1)
    is fixed too, or else it is set by zero stress.
    """
    chi_n, coef = state[0], state[2:]
    density, _, stress = chain_density(cosines @ coef, np.exp(state[1]))
    harmonics = 2/n_grid*(cosines.T @ density)
    balance = np.where(is_odd, coef + chi_n*harmonics, chi_n*harmonics)
    strength = 0 if 0 in fixed else 2
    closure = [state[strength] - fixed[strength],
               state[1] - fixed[1] if 1 in fixed else stress/coef[0]**2]
    return np.concatenate((balance, closure))


def solve_lamella(guess, fixed):
    """Damped Newton iteration with an absolute difference step."""
    state = np.array(guess, dtype=float)
    error = lamella_equations(state, fixed)
    for _ in range(40):
        if np.max(np.abs(error)) < 1e-9:
            assert abs(state[2]) > 0.1          # not the uniform solution
            return state
        jacobian = np.empty((state.size, state.size))
        for j in range(state.size):
            moved = state.copy()
            moved[j] += 1e-6
            jacobian[:, j] = (lamella_equations(moved, fixed) - error)/1e-6
        change = np.linalg.solve(jacobian, error)
        change *= min(1.0, 0.3/abs(change[1])) if change[1] != 0 else 1.0
        for _ in range(8):
            trial = state - change
            trial_error = lamella_equations(trial, fixed)
            if np.linalg.norm(trial_error) < np.linalg.norm(error):
                break
            change = change/2
        state, error = trial, trial_error
    raise RuntimeError('lamella not converged')


def describe(state):
    """Energy relative to the uniform melt, first harmonic, peak A fraction."""
    chi_n, field = state[0], cosines @ state[2:]
    density, partition, _ = chain_density(field, np.exp(state[1]))
    energy = (chi_n*np.mean(density*density[::-1]) - 2*np.mean(field*density)
              - np.log(partition) - chi_n/4)
    return energy, 2*np.mean(density*np.cos(theta)), density.max()


# linear response of the SCFT chain against s(x)
for x_test in (1.5, x_star, 9.0):
    tiny = 1e-4
    dens = chain_density(tiny*np.cos(theta), 2*np.pi/np.sqrt(x_test))[0]
    measured = -tiny/(2*np.mean(dens*np.cos(theta)))
    assert abs(measured/spinodal(x_test) - 1) < 1e-5

# weak lamellae: continuous onset at s*, quartic coefficient g in two ways
amp2, chi_values, g_energy_values = [], [], []
for first in (-0.6, -0.9, -1.2, -1.5):
    guess = np.zeros(n_grid + 1)
    guess[:3] = s_star + 0.1, np.log(period_star), first
    state = solve_lamella(guess, {1: np.log(period_star), 2: first})
    energy, amplitude, _ = describe(state)
    amp2.append(amplitude**2)
    chi_values.append(state[0])
    g_energy_values.append(-4*energy/amplitude**4)
fit = np.polyfit(amp2, chi_values, 2)
onset_scft, g_amplitude = fit[2], fit[1]
g_energy = np.polyfit(amp2, g_energy_values, 1)[1]
assert abs(onset_scft - s_star) < 1e-3
assert g_amplitude > 0 and abs(g_energy/g_amplitude - 1) < 0.01

# equilibrium period deeper in the ordered phase: follow the branch in the
# first field harmonic, then solve at each wanted chi*N from a nearby state
lower = solve_lamella(state, {2: -1.8})
upper = solve_lamella(lower, {2: -2.0})
table = []
for chi_n in (11.0, 12.0, 14.0, 17.0, 20.0, 25.0, 30.0):
    while upper[0] < chi_n:
        first = 1.12*upper[2]
        ahead = (first - upper[2])/(upper[2] - lower[2])
        lower, upper = upper, solve_lamella(upper + ahead*(upper - lower),
                                            {2: first})
    part = (chi_n - lower[0])/(upper[0] - lower[0])
    state = solve_lamella(lower + part*(upper - lower), {0: chi_n})
    energy, _, peak = describe(state)
    assert energy < 0
    for scale in (0.97, 1.03):                  # strained lamellae cost energy
        log_period = state[1] + np.log(scale)
        strained = solve_lamella(state, {0: chi_n, 1: log_period})
        assert describe(strained)[0] > energy
    period = np.exp(state[1])
    table.append((chi_n, period, period*np.sqrt(chi_n/6), peak))
periods_rg = np.array([period_star] + [row[1] for row in table])
periods_fixed_chi = np.array([coefficient] + [row[2] for row in table])
assert np.all(np.diff(periods_rg) > 0)          # larger chi at fixed N: longer
assert np.all(np.diff(periods_fixed_chi) > 0)   # larger N at fixed chi: longer
growth = (np.log(table[-1][2]/table[-2][2])/np.log(table[-1][0]/table[-2][0]))
assert growth > 0.5

# ---------- fluctuation estimate (Gaussian variational) ----------
u_star = np.exp(-x_star/2)
curvature = (-x_star*(1 - u_star)*(x_star*u_star + u_star - 1)
             / d_function(x_star)**2)           # s''(x*)
dx = 1e-3
numeric = (spinodal(x_star + dx) - 2*s_star + spinodal(x_star - dx))/dx**2
assert abs(numeric/curvature - 1) < 1e-4
shell = x_star/(4*np.pi*np.sqrt(2*curvature*x_star))   # peak part of G Rg^3/(vN): shell/sqrt(r)


def fluctuation_integral(r):
    y0 = np.sqrt(x_star)

    def integrand(y):
        return y*y/(spinodal(y*y) - s_star + r)/(4*np.pi**2)
    edges = [0.2, y0 - 0.2, y0 - 0.03, y0, y0 + 0.03, y0 + 0.2, 10, 60]
    return sum(quad(integrand, lo, hi, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


r1, r2 = 1e-4, 4e-4
singular = fluctuation_integral(r1) - fluctuation_integral(r2)
assert abs(singular/(shell*(r1**-0.5 - r2**-0.5)) - 1) < 0.01


def scaled_energy(m, g_fluct, e):
    """m = g A^2, g_fluct = peak part of the mean square fluctuation,
    e = epsilon with the rest of the fluctuation absorbed, all scaled."""
    return (-e*m/2 + m*m/4 + 2*m*g_fluct + 2*g_fluct**2 - e*g_fluct + 1/g_fluct)


def two_phases(e):
    rho_dis = brentq(lambda r: r + e - 4/np.sqrt(r), 1e-6, 16/e**2)
    rho_ord = brentq(lambda r: r + 4/np.sqrt(r) - e, 2**(2/3), e)
    return (0.0, rho_dis**-0.5), (rho_ord, rho_ord**-0.5)


def phase_difference(e):
    disordered, ordered = two_phases(e)
    return scaled_energy(*ordered, e) - scaled_energy(*disordered, e)


e_transition = brentq(phase_difference, 4.77, 7.0)
disordered, ordered = two_phases(e_transition)
dh = 1e-5
for m, gf in (disordered, ordered):
    slope = (scaled_energy(m, gf + dh, e_transition)
             - scaled_energy(m, gf - dh, e_transition))/(2*dh)
    assert abs(slope) < 1e-6
slope = (scaled_energy(ordered[0] + dh, ordered[1], e_transition)
         - scaled_energy(ordered[0] - dh, ordered[1], e_transition))/(2*dh)
assert abs(slope) < 1e-6
beta_factor = shell*6**1.5                      # beta = beta_factor/sqrt(N a^6/v^2)
shift_coefficient = e_transition*(g_amplitude*beta_factor)**(2/3)

# ---------- worked example ----------
a_nm, v_nm3 = 0.7, 0.15
chi_pair = (0.04, 0.16)
print(f"x* = q*^2 Rg^2                         {x_star:.4f}")
print(f"q* Rg                                  {np.sqrt(x_star):.4f}")
print(f"exp(-x*/2)                             {u_star:.4f}")
print(f"threshold chi*N                        {s_star:.4f}")
print(f"period at threshold / Rg               {period_star:.4f}")
print(f"period at threshold / (a sqrt(N))      {period_star/np.sqrt(6):.4f}")
print(f"L_min sqrt(chi)/a                      {coefficient:.4f}")
print(f"imposed-period limit L sqrt(chi)/a     {imposed_limit:.4f}")
print(f"SCFT onset chi*N (extrapolated)        {onset_scft:.4f}")
print(f"quartic g from amplitude               {g_amplitude:.3f}")
print(f"quartic g from energy                  {g_energy:.3f}")
print("SCFT: chi*N, L/Rg, L sqrt(chi)/a, peak A fraction, L in nm at chi=0.04")
for chi_n, per, reduced, peak in table:
    length = reduced*a_nm/np.sqrt(chi_pair[0])
    print(f"  {chi_n:5.1f} {per:8.3f} {reduced:8.3f} {peak:8.3f} {length:8.2f}")
print(f"d ln L/d ln N at fixed chi, chi*N 25-30 {growth:.3f}")
print(f"s''(x*)                                {curvature:.4f}")
print(f"beta sqrt(N a^6/v^2)                   {beta_factor:.4f}")
print(f"scaled transition value e              {e_transition:.4f}")
print(f"fluctuation shift coefficient C        {shift_coefficient:.2f}")
print(f"segment length a                       {a_nm} nm")
print(f"segment volume v                       {v_nm3} nm^3")
mean_periods, shifted_periods, brute_periods = [], [], []
for chi in chi_pair:
    n_mean = s_star/chi
    l_mean = coefficient*a_nm/np.sqrt(chi)
    n_brute, l_brute = shortest_unstable_chain(chi)
    assert 0 <= n_brute - n_mean < 2.5
    assert abs(l_brute*a_nm/l_mean - 1) < 0.02  # N moves in steps of two
    x_disc, s_disc = discrete_minimum(n_brute)
    c_disc = 2*np.pi*np.sqrt(s_disc/(6*x_disc))
    n_shift = brentq(lambda n: chi*n - s_star - shift_coefficient
                     * (n*a_nm**6/v_nm3**2)**(-1/3), n_mean, 50*n_mean)
    l_shift = 2*np.pi*a_nm*np.sqrt(n_shift/(6*x_star))
    mean_periods.append(l_mean)
    shifted_periods.append(l_shift)
    brute_periods.append(l_brute)
    print(f"chi = {chi}")
    print(f"  threshold N, mean field              {n_mean:.1f}")
    print(f"  minimum period, mean field           {l_mean:.2f} nm")
    print(f"  half period, mean field              {l_mean/2:.2f} nm")
    print(f"  shortest unstable even N (search)    {n_brute}")
    print(f"  its period (search)                  {l_brute*a_nm:.2f} nm")
    print(f"  finite-segment change of coefficient {100*(c_disc/coefficient-1):.3f} %")
    print(f"  N a^6/v^2 at shifted threshold       {n_shift*a_nm**6/v_nm3**2:.0f}")
    print(f"  threshold chi*N with fluctuations    {chi*n_shift:.2f}")
    print(f"  threshold N with fluctuations        {n_shift:.0f}")
    print(f"  period with fluctuations, q=q*       {l_shift:.1f} nm")
search_ratio = brute_periods[0]/brute_periods[1]
shifted_ratio = shifted_periods[0]/shifted_periods[1]
assert abs(search_ratio - 2) < 0.04
assert 1 < shifted_ratio < 2
print(f"period ratio, mean field               {mean_periods[0]/mean_periods[1]:.3f}")
print(f"period ratio, chain search             {search_ratio:.3f}")
print(f"period ratio, with fluctuations, q=q*  {shifted_ratio:.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
x* = q*^2 Rg^2                         3.7852
q* Rg                                  1.9456
exp(-x*/2)                             0.1507
threshold chi*N                        10.4949
period at threshold / Rg               3.2295
period at threshold / (a sqrt(N))      1.3184
L_min sqrt(chi)/a                      4.2712
imposed-period limit L sqrt(chi)/a     2.5651
SCFT onset chi*N (extrapolated)        10.4949
quartic g from amplitude               9.763
quartic g from energy                  9.776
SCFT: chi*N, L/Rg, L sqrt(chi)/a, peak A fraction, L in nm at chi=0.04
   11.0    3.302    4.471    0.713    15.65
   12.0    3.427    4.846    0.828    16.96
   14.0    3.629    5.543    0.918    19.40
   17.0    3.862    6.500    0.965    22.75
   20.0    4.045    7.385    0.983    25.85
   25.0    4.286    8.748    0.993    30.62
   30.0    4.477   10.010    0.997    35.04
d ln L/d ln N at fixed chi, chi*N 25-30 0.739
s''(x*)                                0.4812
beta sqrt(N a^6/v^2)                   2.3195
scaled transition value e              5.1173
fluctuation shift coefficient C        40.96
segment length a                       0.7 nm
segment volume v                       0.15 nm^3
chi = 0.04
  threshold N, mean field              262.4
  minimum period, mean field           14.95 nm
  half period, mean field              7.47 nm
  shortest unstable even N (search)    264
  its period (search)                  14.99 nm
  finite-segment change of coefficient -0.009 %
  N a^6/v^2 at shifted threshold       1811
  threshold chi*N with fluctuations    13.86
  threshold N with fluctuations        346
  period with fluctuations, q=q*       17.2 nm
chi = 0.16
  threshold N, mean field              65.6
  minimum period, mean field           7.47 nm
  half period, mean field              3.74 nm
  shortest unstable even N (search)    66
  its period (search)                  7.49 nm
  finite-segment change of coefficient -0.136 %
  N a^6/v^2 at shifted threshold       510
  threshold chi*N with fluctuations    15.62
  threshold N with fluctuations        98
  period with fluctuations, q=q*       9.1 nm
period ratio, mean field               2.000
period ratio, chain search             2.001
period ratio, with fluctuations, q=q*  1.884
ALL CHECKS PASSED
```
